# Wannier exciton binding in a high-k oxide and its screening limits: verification in Python

```python
# Result under test: a Wannier exciton with reduced mass mu (units of the
# electron mass) and electronic permittivity eps has 1s binding
#   E_b = mu e^4 / (2 (4 pi eps0 eps)^2 hbar^2)
# and radius a = 4 pi eps0 eps hbar^2 / (mu e^2).
# The program also sizes what continuum, frozen-ion screening leaves out.
# Internal units: eV and nm. coulomb = e^2/(4 pi eps0) in eV nm;
# kin = hbar^2/(2 mu m0) in eV nm^2. Material inputs are rough HfO2-like values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

mu, eps = 0.4, 4.5
gap, eps_static, phonon = 5.8, 20.0, 0.08
period, bond, cell_volume = 0.51, 0.21, 0.035
gate_field, temperature = 2.0, 358.0      # MV/cm, K
short_lengths = (0.05, 0.10)              # nm

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
kin = sc.hbar**2 / (2 * mu * sc.m_e * sc.e) * 1e18


def ground_state(potential, step=0.003, r_max=30.0):
    """Lowest s state of -kin u'' + V u = E u on a uniform radial grid."""
    r = step * np.arange(1, int(round(r_max / step)))
    diagonal = 2 * kin / step**2 + potential(r)
    off = np.full(len(r) - 1, -kin / step**2)
    energy, vector = eigh_tridiagonal(diagonal, off, select='i',
                                      select_range=(0, 0))
    density = vector[:, 0]**2
    return energy[0], r, density / density.sum()


# Closed formulas evaluated with SI constants
k_si = sc.e**2 / (4 * np.pi * sc.epsilon_0 * eps)
binding = mu * sc.m_e * k_si**2 / (2 * sc.hbar**2) / sc.e
radius = sc.hbar**2 / (mu * sc.m_e * k_si) * 1e9
K = coulomb / eps

# Hydrogenic result against direct diagonalization
energy, r, density = ground_state(lambda x: -K / x)
assert abs(-energy / binding - 1) < 1e-3
assert abs(r[np.argmax(density)] - radius) < 0.005  # grid resolution
mean_sep = np.sum(r * density)
assert abs(mean_sep / (1.5 * radius) - 1) < 1e-3
assert abs(binding - 0.27) < 0.005 and abs(radius - 0.60) < 0.005


def inside(distance):
    x = distance / radius
    return 1 - np.exp(-2 * x) * (1 + 2 * x + 2 * x**2)


for distance in (bond, period):
    # the grid sum is uncertain by about one grid cell of density
    assert abs(density[r <= distance].sum() - inside(distance)) < 0.004
units_in_sphere = 4 * np.pi * radius**3 / 3 / cell_volume

# Pessimistic electronic dispersion: single oscillator at the gap
eps_at_binding = 1 + (eps - 1) / (1 - (binding / gap)**2)
dispersion = eps_at_binding / eps - 1

# Fourier integral shared by short-range screening and the phonon cloud
x = np.linspace(0, 400, 400001)
for ratio in (0.5, 1.0, 3.0):             # r divided by screening length
    values = np.sinc(x * ratio / np.pi) / (1 + x**2)
    integral = 2 / np.pi * np.trapezoid(values, x) if hasattr(
        np, 'trapezoid') else 2 / np.pi * np.trapz(values, x)
    assert abs(integral - (1 - np.exp(-ratio)) / ratio) < 1e-5

# Incomplete electronic screening at short distance
short_rows = []
for s in short_lengths:
    mean = 1 / radius / (1 + radius / (2 * s))**2
    numeric = quad(lambda y: 4 / radius**3 * y
                   * np.exp(-2 * y / radius - y / s), 0, 20)[0]
    assert abs(numeric / mean - 1) < 1e-6
    first = coulomb * (1 - 1 / eps) * mean

    def short_potential(y, s=s):
        return -K / y - coulomb * (1 - 1 / eps) * np.exp(-y / s) / y

    full = -ground_state(short_potential)[0]
    coarse = -ground_state(short_potential, step=0.006)[0]
    assert abs(coarse / full - 1) < 5e-3
    assert full > binding + first
    short_rows.append((s, first, full))


# Band curvature: averages over the 1s momentum distribution, x = k a
def momentum_average(function):
    return quad(lambda y: 32 / np.pi * y**2 / (1 + y**2)**4
                * function(y**2), 0, np.inf, limit=400)[0]


assert abs(momentum_average(lambda t: 1.0) - 1) < 1e-6
assert abs(momentum_average(lambda t: t) - 1) < 1e-6      # kinetic = E_b
assert abs(momentum_average(lambda t: t**2) - 5) < 1e-5
k_test = 1 / radius
coupling = np.sqrt(gap * kin / 2) * k_test
levels = np.linalg.eigvalsh([[gap / 2, coupling], [coupling, -gap / 2]])
pair_energy = np.sqrt(gap**2 + 2 * gap * kin * k_test**2)
assert abs(levels[1] - levels[0] - pair_energy) < 1e-10


def curvature_shift(g):
    """Mean of sqrt(g^2+2gt)-g-t, in a form free of cancellation."""
    return momentum_average(
        lambda t: -t**2 / (np.sqrt(g**2 + 2 * g * t) + g + t))


assert abs(curvature_shift(1e6) / (-5 / 2e6) - 1) < 0.01
band_shift = binding * curvature_shift(gap / binding)
band_leading = -5 * binding**2 / (2 * gap)
assert band_leading < band_shift < 0

# Ionic response, equal carrier masses m = 2 mu
carrier_mass = 2 * mu
cloud = np.sqrt(kin / 2 / phonon)         # sqrt(hbar/(2 m omega))
C = coulomb * (1 / eps - 1 / eps_static)
pair_lowering = C / cloud
# Direct second-order phonon sum for one carrier, q in 1/nm
one_carrier = quad(lambda q: C / np.pi * phonon
                   / (phonon + kin / 2 * q**2), 0, np.inf)[0]
assert abs(2 * one_carrier / pair_lowering - 1) < 1e-6
alpha = one_carrier / phonon


def haken(length):
    return ground_state(
        lambda y: -K / y + C * (1 - np.exp(-y / length)) / y)


static_binding = binding * (eps / eps_static)**2
assert abs(-haken(0.005)[0] / static_binding - 1) < 2e-3
assert abs(haken(60.0)[0] - (-binding + C / 60.0)) < 1e-4
haken_energy, r_h, density_h = haken(cloud)
haken_binding = -haken_energy
haken_mean = np.sum(r_h * density_h)
assert static_binding < haken_binding < binding

# Field that brings the saddle down to the unshifted level (1 V/nm = 10 MV/cm)
saddle_field = binding**2 / (4 * K)
top = minimize_scalar(lambda z: K / z + saddle_field * z,
                      bounds=(0.1, 20), method='bounded')
assert abs(top.fun - binding) < 1e-6
thermal = sc.k * temperature / sc.e

print(f"reduced mass: {mu:.2f} m0; electronic permittivity: {eps:.2f}")
print(f"e^2/(4 pi eps0): {coulomb:.4f} eV nm")
print(f"screened strength K: {K:.4f} eV nm")
print(f"hbar^2/(2 mu): {kin:.5f} eV nm^2")
print(f"binding, formula: {binding:.4f} eV = {binding*sc.e:.3e} J")
print(f"binding, diagonalization: {-energy:.4f} eV")
print(f"radius, formula: {radius:.4f} nm = {radius*1e-9:.3e} m")
print(f"mean separation, diagonalization: {mean_sep:.4f} nm")
print(f"rough lattice period: {period:.2f} nm; bond: {bond:.2f} nm")
print(f"radius / lattice period: {radius/period:.2f}")
print(f"rough formula-unit volume: {cell_volume:.3f} nm^3")
print(f"formula units in sphere of radius a: {units_in_sphere:.1f}")
print(f"probability separation < bond: {100*inside(bond):.1f} %")
print(f"probability separation < period: {100*inside(period):.1f} %")
print(f"rough gap: {gap:.1f} eV; binding/gap: {binding/gap:.4f}")
print(f"permittivity change at binding energy: {100*dispersion:.2f} %")
for s, first, full in short_rows:
    print(f"short-range length s: {s:.2f} nm")
    print(f"  first-order extra binding: {first:.4f} eV")
    print(f"  full binding: {full:.4f} eV")
    print(f"  full change: {100*(full/binding-1):.0f} %")
print(f"band-curvature shift, full average: {band_shift:.4f} eV")
print(f"band-curvature shift, leading term: {band_leading:.4f} eV")
print(f"rough static permittivity: {eps_static:.0f}")
print(f"rough LO phonon energy: {phonon:.3f} eV")
print(f"binding / phonon energy: {binding/phonon:.2f}")
print(f"each carrier mass: {carrier_mass:.2f} m0")
print(f"ionic strength C: {C:.4f} eV nm")
print(f"phonon cloud length l: {cloud:.3f} nm")
print(f"Froehlich coupling per carrier: {alpha:.2f} (dimensionless)")
print(f"lowering of free dressed pair: {pair_lowering:.3f} eV")
print(f"binding with full static screening: {static_binding:.4f} eV")
print(f"Haken-model binding: {haken_binding:.4f} eV")
print(f"Haken-model mean separation: {haken_mean:.2f} nm")
print(f"Haken / frozen-ion binding: {haken_binding/binding:.2f}")
print(f"saddle field: {10*saddle_field:.3f} MV/cm")
print(f"saddle distance: {top.x:.2f} nm")
print(f"rough gate field: {gate_field:.1f} MV/cm")
print(f"gate field / saddle field: {gate_field/(10*saddle_field):.2f}")
print(f"temperature: {temperature:.0f} K; kT: {thermal:.4f} eV")
print(f"frozen-ion binding / kT: {binding/thermal:.1f}")
print(f"Haken-model binding / kT: {haken_binding/thermal:.1f}")
print("checks complete")
```

Running it gives:

```
reduced mass: 0.40 m0; electronic permittivity: 4.50
e^2/(4 pi eps0): 1.4400 eV nm
screened strength K: 0.3200 eV nm
hbar^2/(2 mu): 0.09525 eV nm^2
binding, formula: 0.2688 eV = 4.306e-20 J
binding, diagonalization: 0.2688 eV
radius, formula: 0.5953 nm = 5.953e-10 m
mean separation, diagonalization: 0.8930 nm
rough lattice period: 0.51 nm; bond: 0.21 nm
radius / lattice period: 1.17
rough formula-unit volume: 0.035 nm^3
formula units in sphere of radius a: 25.3
probability separation < bond: 3.5 %
probability separation < period: 24.6 %
rough gap: 5.8 eV; binding/gap: 0.0463
permittivity change at binding energy: 0.17 %
short-range length s: 0.05 nm
  first-order extra binding: 0.0389 eV
  full binding: 0.3390 eV
  full change: 26 %
short-range length s: 0.10 nm
  first-order extra binding: 0.1190 eV
  full binding: 0.7045 eV
  full change: 162 %
band-curvature shift, full average: -0.0175 eV
band-curvature shift, leading term: -0.0311 eV
rough static permittivity: 20
rough LO phonon energy: 0.080 eV
binding / phonon energy: 3.36
each carrier mass: 0.80 m0
ionic strength C: 0.2480 eV nm
phonon cloud length l: 0.772 nm
Froehlich coupling per carrier: 2.01 (dimensionless)
lowering of free dressed pair: 0.321 eV
binding with full static screening: 0.0136 eV
Haken-model binding: 0.0778 eV
Haken-model mean separation: 1.18 nm
Haken / frozen-ion binding: 0.29
saddle field: 0.564 MV/cm
saddle distance: 2.38 nm
rough gate field: 2.0 MV/cm
gate field / saddle field: 3.54
temperature: 358 K; kT: 0.0309 eV
frozen-ion binding / kT: 8.7
Haken-model binding / kT: 2.5
checks complete
```
